# Fermi level of a degenerate electron gas by the Joyce-Dixon expansion: a numerical check

```python
"""
Result under test: for electrons in a parabolic band, the Joyce-Dixon series
    eta = ln u + A1 u + A2 u^2 + A3 u^3 + A4 u^4
places the Fermi level about 0.063 eV above the conduction-band edge when
n = 1e20 cm^-3, Nc = 2.86e19 cm^-3 and T = 300 K.
Symbols: u = n/Nc; eta = (E_F - E_c)/(k T); z = exp(eta);
F_j = normalized Fermi-Dirac integral of order j.
Silicon parameters are rough and serve only to illustrate neglected effects.
The exchange shifts leave out screening, which makes them much smaller here.
The random-donor energy is an rms over points; averaging over the length 1/k
of an electron at E_F makes it much smaller.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, gamma

mp.mp.dps = 50

# Inputs: densities in cm^-3, energies in eV, lengths in nm.
density = 1.0e20
band_density = 2.86e19
temperature = 300.0
k_ev = const.k / const.e
kT = k_ev * temperature
u = density / band_density
valleys = 6
permittivity = 11.7
nonparabolicity = 0.5
donor_depth = 0.045
mott_value = 0.25


def fermi_integral(order, eta):
    """Quadrature of the definition, with x = t^2."""
    top = np.sqrt(max(eta, 0.0) + 40.0)
    value = quad(lambda t: 2 * t**(2 * order + 1) * expit(eta - t*t),
                 0, top, epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    return value / gamma(order + 1)


def solve_eta(ratio):
    return brentq(lambda e: fermi_integral(0.5, e) - ratio,
                  -15, 40, xtol=1e-12)


def inversion_coefficient(m):
    """(1/m) times the z^m coefficient of phi(z)^(-m)."""
    phi = [mp.mpf((-1)**k) / mp.mpf(k + 1)**mp.mpf('1.5')
           for k in range(m + 1)]
    power = [mp.mpf(1)]
    for order in range(1, m + 1):
        total = sum((k * (-m) - order + k) * phi[k] * power[order - k]
                    for k in range(1, order + 1))
        power.append(total / order)
    return power[m] / m


coeff_mp = [inversion_coefficient(m) for m in range(1, 9)]
coeff = [float(c) for c in coeff_mp]


def joyce_dixon(ratio, order=4):
    return np.log(ratio) + sum(coeff[m - 1] * ratio**m
                               for m in range(1, order + 1))


# Closed forms against the recurrence for powers of the series.
s2, s3, s5, s6 = [mp.sqrt(v) for v in (2, 3, 5, 6)]
closed = [s2 / 4,
          mp.mpf(3) / 16 - s3 / 9,
          mp.mpf(1) / 8 + 5 * s2 / 48 - s6 / 9,
          mp.mpf(5) / 54 + mp.mpf(35) / 256 + 5 * s2 / 32
          - 5 * s3 / 24 - s5 / 25]
for exact_form, computed in zip(closed, coeff_mp):
    assert abs(exact_form - computed) < mp.mpf('1e-40')

# Explicit fugacity sum: the remainder must start with the fifth term.
z_small = mp.mpf('0.01')
u_small = sum((-1)**(k + 1) * z_small**k / mp.mpf(k)**mp.mpf('1.5')
              for k in range(1, 41))
remainder = mp.log(z_small) - mp.log(u_small) - sum(
    closed[m - 1] * u_small**m for m in range(1, 5))
assert abs(remainder / u_small**5 / coeff_mp[4] - 1) < 0.001

# Main result against the root of the full integral.
eta_full = solve_eta(u)
eta_jd = joyce_dixon(u)
fermi_jd = kT * eta_jd
fermi_full = kT * eta_full
assert abs(eta_jd - eta_full) < 1e-4
assert abs(joyce_dixon(u, 8) - eta_full) < 1e-5
assert abs(fermi_jd - 0.063) < 0.0005

# The direct fugacity series has growing terms at this density.
z_value = np.exp(eta_full)
assert z_value > 1
assert z_value**20 / 20**1.5 > z_value**10 / 10**1.5 > z_value

# Count electrons in SI units at the Joyce-Dixon Fermi level.
mass = (2 * np.pi * const.hbar**2 / (const.k * temperature)
        * (band_density * 1e6 / 2)**(2 / 3))
dos_factor = (2 * mass / const.hbar**2)**1.5 / (2 * np.pi**2)
counted = quad(lambda e: dos_factor * np.sqrt(e * const.e) * const.e
               * expit((fermi_jd - e) / kT), 0, 1.2,
               epsabs=0, epsrel=1e-9, limit=300)[0] * 1e-6
assert abs(counted / density - 1) < 1e-4


def mesh_eta(points):
    t = np.linspace(0, 9, points + 1)
    weight = np.full(points + 1, 9 / points)
    weight[[0, -1]] *= 0.5
    return brentq(lambda e: 4 / np.sqrt(np.pi) * np.sum(
        weight * t*t * expit(e - t*t)) - u, -5, 20, xtol=1e-13)


mesh_shift = kT * (mesh_eta(40) - mesh_eta(20)) * 1000
assert abs(mesh_shift) < 0.01
assert abs(mesh_eta(40) - eta_full) < 1e-8

# Limits and slope.
boltzmann = kT * np.log(u)
zero_temperature = kT * (0.75 * np.sqrt(np.pi) * u)**(2 / 3)
cold = 60.0**1.5 / (0.75 * np.sqrt(np.pi))
assert abs(solve_eta(cold * 0.5) /
           (0.75 * np.sqrt(np.pi) * cold * 0.5)**(2 / 3) - 1) < 0.002
f_minus = fermi_integral(-0.5, eta_full)
step = 1e-3
slope = (solve_eta(u + step) - solve_eta(u - step)) / (2 * step)
assert abs(slope * f_minus - 1) < 1e-5

# Range of the truncated expansion.
errors = {}
for trial in (3e20, 1e21):
    ratio = trial / band_density
    errors[trial] = kT * (joyce_dixon(ratio) - solve_eta(ratio)) * 1000
assert abs(errors[1e21]) > kT * 1000
assert abs(errors[3e20]) < 1

# Nonparabolic band: count in k space and check by counting in energy.
a = nonparabolicity * kT


def band_energy(k):
    return 2 * k*k / (1 + np.sqrt(1 + 4 * a * k*k))


def nonparabolic_count(eta):
    return 4 / np.sqrt(np.pi) * quad(
        lambda k: k*k * expit(eta - band_energy(k)), 0, 10,
        epsabs=1e-11, limit=200)[0]


energy_count = 2 / np.sqrt(np.pi) * quad(
    lambda x: np.sqrt(x * (1 + a*x)) * (1 + 2*a*x)
    * expit(eta_full - x), 0, 50, epsabs=1e-10, limit=300)[0]
assert abs(energy_count / nonparabolic_count(eta_full) - 1) < 1e-7
thermal_factor = 4 / np.sqrt(np.pi) * quad(
    lambda k: k*k * np.exp(-band_energy(k)), 0, 10)[0]
fermi_np_edge = kT * brentq(
    lambda e: nonparabolic_count(e) - u, -5, 20)
fermi_np_thermal = kT * brentq(
    lambda e: nonparabolic_count(e) / thermal_factor - u, -5, 20)
assert fermi_np_edge < fermi_np_thermal < fermi_full

# Unscreened exchange for one spin in one isotropic valley.
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9 / permittivity
n_nm = density * 1e-21
nc_nm = band_density * 1e-21
k_thermal = np.sqrt(4 * np.pi) * (nc_nm / (2 * valleys))**(1 / 3)
valley_count = valleys * k_thermal**3 / np.pi**2 * quad(
    lambda k: k*k * expit(eta_full - k*k), 0, 8)[0]
assert abs(valley_count / n_nm - 1) < 1e-7


def exchange(k):
    def integrand(p):
        return p * expit(eta_full - p*p) * np.log(abs((p + k) / (p - k)))
    total = (quad(integrand, 0, k, limit=300)[0]
             + quad(integrand, k, k + 1, limit=300)[0]
             + quad(integrand, k + 1, 9, limit=300)[0])
    return -coulomb * k_thermal * total / (np.pi * k)


exchange_edge = -coulomb * k_thermal * f_minus / np.sqrt(np.pi)
exchange_fermi = exchange(np.sqrt(eta_full))
assert abs(exchange(0.01) / exchange_edge - 1) < 0.001
assert exchange_edge < exchange_fermi < 0

# Screened random donors, assuming one ionized donor per electron.
dn_de = nc_nm * f_minus / kT
screening = 1 / np.sqrt(4 * np.pi * coulomb * dn_de)
random_rms = coulomb * np.sqrt(2 * np.pi * n_nm * screening)
variance = quad(lambda r: 4 * np.pi * r*r * n_nm
                * (coulomb * np.exp(-r / screening) / r)**2,
                1e-12, 30 * screening, limit=300)[0]
assert abs(variance / random_rms**2 - 1) < 1e-6

# Isolated-donor formula and the overlap that invalidates it.
ionized = 1 / (1 + 2 * np.exp((fermi_full + donor_depth) / kT))
donor_radius = coulomb / (2 * donor_depth)
overlap = n_nm**(1 / 3) * donor_radius
assert ionized < 0.05 and overlap > mott_value

# Activation and temperature of use.
fermi_less = kT * solve_eta(0.9 * u)
hot = 400.0
hot_nc = band_density * (hot / temperature)**1.5
fermi_hot = k_ev * hot * solve_eta(density / hot_nc)
assert fermi_less < fermi_full and fermi_hot < fermi_full

print(f"electron density n = {density:.3e} cm^-3")
print(f"effective density Nc = {band_density:.3e} cm^-3")
print(f"temperature T = {temperature:.0f} K")
print(f"thermal energy kT = {kT:.6f} eV")
print(f"ratio u = {u:.6f} (no unit)")
for m in range(1, 6):
    print(f"coefficient A{m} = {coeff[m-1]:.6e} (no unit)")
print(f"term ln u = {np.log(u):.6f} (no unit)")
for m in range(1, 6):
    print(f"term A{m} u^{m} = {coeff[m-1]*u**m:.6f} (no unit)")
for m in range(1, 5):
    print(f"E_F - E_c, order {m} = {kT*joyce_dixon(u, m):.6f} eV")
print(f"Joyce-Dixon eta, order 4 = {eta_jd:.6f} (no unit)")
print(f"full-integral eta = {eta_full:.6f} (no unit)")
print(f"full-integral E_F - E_c = {fermi_full:.6f} eV")
print(f"order-4 error = {1000*(fermi_jd-fermi_full):.5f} meV")
print(f"mesh shift, 20 to 40 steps = {mesh_shift:.2e} meV")
print(f"fugacity z = {z_value:.3f} (no unit)")
print(f"density recounted = {counted:.6e} cm^-3")
print(f"Boltzmann E_F - E_c = {boltzmann:.5f} eV")
print(f"zero-temperature formula = {zero_temperature:.5f} eV")
print(f"F_-1/2 at full eta = {f_minus:.5f} (no unit)")
for trial, error in errors.items():
    print(f"order-4 error at {trial:.0e} cm^-3 = {error:.3f} meV")
print(f"rough valley number = {valleys}")
print(f"rough relative permittivity = {permittivity:.1f}")
print(f"rough nonparabolicity = {nonparabolicity:.2f} /eV")
print(f"nonparabolic, edge Nc = {fermi_np_edge:.5f} eV")
print(f"nonparabolic, thermal Nc = {fermi_np_thermal:.5f} eV")
print(f"thermal wave number = {k_thermal:.4f} nm^-1")
print(f"unscreened exchange shift at edge = {exchange_edge:.4f} eV")
print(f"unscreened exchange shift at E_F = {exchange_fermi:.4f} eV")
print(f"screening length = {screening:.3f} nm")
print(f"random-donor rms energy at a point = {random_rms:.4f} eV")
print(f"rough donor depth = {donor_depth:.3f} eV")
print(f"isolated-donor ionized share = {100*ionized:.2f} percent")
print(f"donor radius = {donor_radius:.3f} nm")
print(f"n^(1/3) a_B = {overlap:.3f} (no unit)")
print(f"rough Mott value = {mott_value:.2f} (no unit)")
print(f"E_F - E_c, 10 percent fewer n = {fermi_less:.5f} eV")
print(f"Nc at {hot:.0f} K = {hot_nc:.3e} cm^-3")
print(f"E_F - E_c at {hot:.0f} K = {fermi_hot:.5f} eV")
print("all tests passed")
```

Printed output:

```
electron density n = 1.000e+20 cm^-3
effective density Nc = 2.860e+19 cm^-3
temperature T = 300 K
thermal energy kT = 0.025852 eV
ratio u = 3.496503 (no unit)
coefficient A1 = 3.535534e-01 (no unit)
coefficient A2 = -4.950090e-03 (no unit)
coefficient A3 = 1.483858e-04 (no unit)
coefficient A4 = -4.425630e-06 (no unit)
coefficient A5 = 1.006362e-07 (no unit)
term ln u = 1.251763 (no unit)
term A1 u^1 = 1.236201 (no unit)
term A2 u^2 = -0.060518 (no unit)
term A3 u^3 = 0.006343 (no unit)
term A4 u^4 = -0.000661 (no unit)
term A5 u^5 = 0.000053 (no unit)
E_F - E_c, order 1 = 0.064319 eV
E_F - E_c, order 2 = 0.062754 eV
E_F - E_c, order 3 = 0.062918 eV
E_F - E_c, order 4 = 0.062901 eV
Joyce-Dixon eta, order 4 = 2.433128 (no unit)
full-integral eta = 2.433179 (no unit)
full-integral E_F - E_c = 0.062903 eV
order-4 error = -0.00132 meV
mesh shift, 20 to 40 steps = 6.55e-04 meV
fugacity z = 11.395 (no unit)
density recounted = 9.999760e+19 cm^-3
Boltzmann E_F - E_c = 0.03236 eV
zero-temperature formula = 0.07200 eV
F_-1/2 at full eta = 1.64016 (no unit)
order-4 error at 3e+20 cm^-3 = -0.294 meV
order-4 error at 1e+21 cm^-3 = -84.546 meV
rough valley number = 6
rough relative permittivity = 11.7
rough nonparabolicity = 0.50 /eV
nonparabolic, edge Nc = 0.05894 eV
nonparabolic, thermal Nc = 0.06146 eV
thermal wave number = 0.4735 nm^-1
unscreened exchange shift at edge = -0.0539 eV
unscreened exchange shift at E_F = -0.0312 eV
screening length = 0.597 nm
random-donor rms energy at a point = 0.0754 eV
rough donor depth = 0.045 eV
isolated-donor ionized share = 0.76 percent
donor radius = 1.367 nm
n^(1/3) a_B = 0.635 (no unit)
rough Mott value = 0.25 (no unit)
E_F - E_c, 10 percent fewer n = 0.05724 eV
Nc at 400 K = 4.403e+19 cm^-3
E_F - E_c at 400 K = 0.05513 eV
all tests passed
```
